# Image Polarisation and the Oxide Quasiparticle Gap near Silicon

## Problem

A thick oxide fills the half-space \(z>0\) and silicon fills \(z<0\). Their electronic permittivities, relative to vacuum, are \(\varepsilon_1=4\) and \(\varepsilon_2=12\). The interface is a sharp plane, both media respond linearly and instantaneously, and the ions are held fixed. An added electron or hole is treated as a point charge in the oxide, at a distance \(z_0\) from the interface.

(a) Find the potential that the interface polarisation produces at the position of the charge.

(b) Find the energy of the charge due to this polarisation, relative to a charge deep in the oxide.

(c) Show that the local quasiparticle gap of the oxide at \(z_0=1\) nm (10 Å) is narrower than in the bulk by about 0.09 eV.

(d) Show that the static COHSEX approximation to the \(GW\) self-energy gives the same shifts of the band edges.

(e) Extend the result to an oxide bounded on both sides. Estimate what a metal gate, an SiO\(_2\) interlayer and mobile carriers in silicon do to the number in (c).

The algebra is in atomic units, with \(e=\hbar=m_e=4\pi\epsilon_0=1\). Numbers are in eV and nm, for which the unit of charge squared becomes \(e^2/4\pi\epsilon_0=1.440\) eV nm.

## Solution

### (a) The induced potential

Take a unit positive charge at \(z_0>0\). Its potential obeys

\[
-\nabla\cdot(\varepsilon\nabla\phi)=4\pi\,\delta(\mathbf s)\,\delta(z-z_0),
\]

where \(\mathbf s\) is the position parallel to the interface. The system is uniform in that plane, so we write

\[
\phi(\mathbf s,z)=\int\frac{d^2q}{(2\pi)^2}\,e^{i\mathbf q\cdot\mathbf s}\,\phi_q(z),
\qquad
-(\varepsilon\phi_q')'+\varepsilon q^2\phi_q=4\pi\,\delta(z-z_0).
\]

Away from the charge and the interface the solutions are \(e^{\pm qz}\). The potential must vanish far away on both sides, which leaves

\[
\phi_q=
\begin{cases}
A\left[e^{-q|z-z_0|}+r\,e^{-q(z+z_0)}\right], & z>0,\\
B\,e^{qz}, & z<0.
\end{cases}
\]

Integrating the equation across \(z_0\) fixes \(A\). The slope of \(Ae^{-q|z-z_0|}\) changes by \(-2qA\) there, so \(2\varepsilon_1qA=4\pi\) and \(A=2\pi/(\varepsilon_1q)\).

At \(z=0\) the potential is continuous, and so is \(\varepsilon\phi_q'\), because the interface carries no free charge:

\[
A e^{-qz_0}(1+r)=B,\qquad
\varepsilon_1 qA e^{-qz_0}(1-r)=\varepsilon_2 qB .
\]

Inserting the first condition into the second gives \(\varepsilon_1(1-r)=\varepsilon_2(1+r)\), hence

\[
r=\frac{\varepsilon_1-\varepsilon_2}{\varepsilon_1+\varepsilon_2}
=\frac{4-12}{4+12}=-\frac12 .
\]

The term with \(r\) is the induced part. On the axis through the charge, \(\mathbf s=0\), it is

\[
\phi_{\rm ind}(z;z_0)=\int_0^\infty\frac{q\,dq}{2\pi}\,
\frac{2\pi r}{\varepsilon_1q}\,e^{-q(z+z_0)}
=\frac{r}{\varepsilon_1(z+z_0)} .
\]

This is the potential of a charge \(r\) at the mirror point \(-z_0\). At the charge itself,

\[
\phi_{\rm ind}(z_0;z_0)=\frac{r}{2\varepsilon_1z_0}.
\]

Silicon is the more polarisable medium, so the image has the opposite sign to the carrier and half its magnitude.

### (b) The energy

The force on the unit charge follows from the gradient at fixed position of the source:

\[
F(z_0)=-\left.\frac{\partial\phi_{\rm ind}(z;z_0)}{\partial z}\right|_{z=z_0}
=\frac{r}{4\varepsilon_1z_0^2}.
\]

It is negative and so points towards silicon. The energy is minus the work done by this force as the charge comes in from deep in the oxide:

\[
W(z_0)=-\int_\infty^{z_0}F(z)\,dz
=\int_{z_0}^{\infty}\frac{r}{4\varepsilon_1z^2}\,dz
=\frac{r}{4\varepsilon_1z_0}
=\frac12\,\phi_{\rm ind}(z_0;z_0).
\]

The factor one half appears because the image is not a fixed charge: it moves with the carrier. The same factor follows from building up the charge in place. When the charge has reached \(\lambda\), the induced potential is \(\lambda\phi_{\rm ind}\), and the work is \(\int_0^1\lambda\phi_{\rm ind}\,d\lambda=\phi_{\rm ind}/2\).

For a charge \(Q\) both the source and the induced potential scale with \(Q\), so the energy is \(Q^2W\). An electron and a hole at the same distance therefore have the same image energy.

### (c) The gap

Let \(E(N)\) be the energy of the neutral system. The ionisation energy, electron affinity and gap are

\[
I=E(N-1)-E(N),\qquad A_e=E(N)-E(N+1),
\]
\[
E_g=I-A_e=E(N+1)+E(N-1)-2E(N).
\]

Here the added electron and hole are each placed, in separate experiments, at the same distance \(z_0\). The gap does not include their mutual attraction, which would belong to an exciton.

Each charged state gains the energy \(W\) relative to the same state deep in the oxide. Thus \(I\) changes by \(W\) and \(A_e\) by \(-W\). The band edges are \(E_v=-I\) and \(E_c=-A_e\), so

\[
\Delta E_c=W,\qquad \Delta E_v=-W,
\]
\[
\Delta E_g=2W=\frac{r}{2\varepsilon_1z_0}
=-\frac{\varepsilon_2-\varepsilon_1}{2\varepsilon_1(\varepsilon_2+\varepsilon_1)z_0}
=-\frac{1}{16z_0}.
\]

At 1 nm,

\[
W=-\frac{1.440\ \text{eV nm}}{2\times4\times4\times1\ \text{nm}}=-0.045\ \text{eV},
\qquad \Delta E_g=-0.090\ \text{eV}.
\]

The conduction edge falls by 0.045 eV and the valence edge rises by 0.045 eV, which is the required result.

A finite-difference solution of the equation for \(\phi_q\), using the two permittivities and no image charge, gives \(-0.0900\) eV for \(\phi_{\rm ind}\). Integrating the force found in the same way gives \(W=-0.0450\) eV.

An ordinary electrostatic potential \(V\), such as that of an interface dipole or a gate bias, behaves differently. It changes \(E(N+1)\) by \(-V\) and \(E(N-1)\) by \(+V\), and these cancel in \(E_g\). Such a potential moves both edges together. The image force at 1 nm is 0.045 eV/nm, equal in size to the force in a field of 0.45 MV/cm, but it pulls both electrons and holes towards silicon. No single applied field does that.

For band alignment, compare the local oxide edges with silicon edges taken deep in silicon. At 1 nm, the image term reduces both the conduction and the valence offset by 0.045 eV from the values obtained with bulk oxide edges.

**Limits.** If \(\varepsilon_2=\varepsilon_1\), the shift vanishes. If silicon is replaced by a perfect metal, \(r=-1\) and the narrowing at 1 nm doubles to 0.18 eV. If it is replaced by vacuum, \(r=(4-1)/(4+1)=0.6\), and the gap widens by \(0.6\times1.440/8=0.11\) eV.

A carrier on the silicon side sees the two permittivities exchanged, so \(r=+1/2\). At 1 nm inside silicon the classical gap change is \(+0.5\times1.440/(2\times12)=+0.03\) eV. The sign is reversed, and the larger permittivity of the host makes the shift smaller.

The narrowing in the oxide is 0.18 eV at 0.5 nm, 0.045 eV at 2 nm and 0.03 eV at 3 nm. The divergence at \(z_0\to0\) is a failure of the sharp-plane model, which has no meaning within a bond length or so of the interface. Even at 1 nm the position of the effective plane matters: moving it 0.1 nm nearer or farther gives a narrowing of 0.100 or 0.082 eV. Silicon also screens less well at short wavelengths, which the constant \(\varepsilon_2\) ignores. A simple estimate with a wave-number-dependent silicon permittivity and a specularly reflecting surface lowers the narrowing at 1 nm to between 0.070 and 0.076 eV, depending on the model permittivity. The oxide also screens less well at short wavelengths. Including this in the same kind of estimate lowers the narrowing further, to between 0.06 and 0.07 eV, depending on the model permittivities. The value 0.09 eV therefore belongs to the local, sharp-plane model.

### (d) The same shifts from COHSEX

Suppose that the bulk oxide self-energy is already known. The interface adds to the screened interaction the smooth function \(w(\mathbf x,\mathbf x')\), the potential at \(\mathbf x\) induced by a unit charge at \(\mathbf x'\). From (a), its value at coincident points is

\[
w(\mathbf x,\mathbf x)=\frac{r}{2\varepsilon_1z}=2W(z).
\]

Static COHSEX has a Coulomb-hole part and a screened-exchange part. Their changes are

\[
\Delta\Sigma_{\rm COH}=\tfrac12\,\delta(\mathbf x-\mathbf x')\,w(\mathbf x,\mathbf x),
\qquad
\Delta\Sigma_{\rm SEX}=-P(\mathbf x,\mathbf x')\,w(\mathbf x,\mathbf x').
\]

Here \(P(\mathbf x,\mathbf x')=\sum_{\rm occ}\psi_n(\mathbf x)\psi_n^*(\mathbf x')\) projects on occupied states of the same spin. In an insulator \(P\) decays over a short distance. If \(w\) varies little over that distance, it can be taken out of the integral:

\[
\int P(\mathbf x,\mathbf x')\,w(\mathbf x,\mathbf x')\,\psi(\mathbf x')\,d^3x'
\simeq w(\mathbf x,\mathbf x)\int P(\mathbf x,\mathbf x')\,\psi(\mathbf x')\,d^3x'.
\]

The last integral is \(\psi(\mathbf x)\) for a valence state and zero for a conduction state. For packets near \(z_0\) this gives

\[
\Delta E_v\simeq-w+\tfrac12w=-\tfrac12w=-W,\qquad
\Delta E_c\simeq0+\tfrac12w=W,
\]

in agreement with (c). The opposite signs come from screened exchange, which distinguishes occupied from empty states. A smooth change in a local Kohn–Sham potential makes no such distinction and moves both edges the same way.

The accuracy of taking \(w\) out of the integral can be estimated. For two points on the same normal, at distances \(z\) and \(z'\), \(w=r/[\varepsilon_1(z+z')]\). The mean of the two coincident values differs from it in proportion to

\[
\frac12\left(\frac1{2z}+\frac1{2z'}\right)-\frac1{z+z'}
=\frac{(z+z')^2-4zz'}{4zz'(z+z')}
=\frac{(z-z')^2}{4zz'(z+z')}.
\]

Relative to \(1/(2z)\), this is about \((z-z')^2/(4z^2)\). For a separation of 0.15 nm at 1 nm it is 0.6 percent. This is the error in \(w\) for one pair of points, not a bound on the error of the band-edge shift, and it grows closer to the interface.

A chain normal to the interface tests the argument with an explicit projector. It has 200 sites spaced by 0.15 nm, starting 0.15 nm from the interface, with alternating hopping energies \(-3\) and \(-1\) eV. Band-edge packets are made from an envelope centred at 1 nm, with an rms width of 0.2 nm in density. Projection onto the valence or conduction states widens the packets to about 0.25 nm. Their mean energies lie 0.28 eV inside bands 2 eV wide, so they are near the edges rather than at them. The COHSEX shifts are \(+0.0474\) eV for the valence packet and \(-0.0474\) eV for the conduction packet. The classical shifts averaged over the same packets are \(+0.0487\) and \(-0.0487\) eV, so the two descriptions agree within 3 percent. The sublattice symmetry of this chain makes the two shifts exactly opposite, so they count as one test. The agreement depends on the distance and on the range of \(P\). The difference is 9 percent for a packet at 0.6 nm and 0.4 percent at 2 nm, and it is 9 percent at 1 nm if the hopping energies are \(-3\) and \(-2\) eV, which halves the gap. These averages differ from 0.045 eV because a packet samples \(1/z\) over a range of distances.

### (e) Other layers

Let the oxide end at distances \(z_L\) and \(z_R\) to the left and right of the charge, and let the two boundaries reflect a mode \(q\) with factors \(R_L\) and \(R_R\). With \(u=z-z_0\), the potential in the oxide is

\[
\phi_q=\frac{2\pi}{\varepsilon_1q}\left[e^{-q|u|}+Ce^{-qu}+De^{qu}\right].
\]

At the left boundary the term \(Ce^{-qu}\) is the reflection of everything proportional to \(e^{qu}\), and at the right boundary the roles are exchanged:

\[
C=a(1+D),\quad D=b(1+C),\qquad
a=R_Le^{-2qz_L},\quad b=R_Re^{-2qz_R}.
\]

Solving the pair gives \(C=a(1+b)/(1-ab)\) and \(D=b(1+a)/(1-ab)\). At the charge the induced part is proportional to \(C+D\). Since \(\Delta E_g=2W=\phi_{\rm ind}\),

\[
\Delta E_g=\frac1{\varepsilon_1}\int_0^\infty dq\;\frac{a+b+2ab}{1-ab}.
\]

With \(b=0\) and \(R_L=r\) this returns the result of (c). In the cases below the charge stays 1 nm from silicon and the oxide permittivity stays at 4.

**Metal gate.** Let the oxide be 3 nm thick and end at a perfect metal, so that \(R_R=-1\), \(z_L=1\) nm and \(z_R=2\) nm. The three terms of the numerator, with the denominator set to one, contribute

\[
\frac{1.440}{4}\left(-\frac{0.5}{2}-\frac14+\frac{1}{6}\right)\text{eV}=-0.12\ \text{eV}.
\]

The remaining reflections bring the change to \(-0.140\) eV. The gate attracts both carriers as well, so the gap narrows further.

**SiO\(_2\) interlayer.** Now remove the gate and replace the first 0.5 nm of oxide by SiO\(_2\), with electronic permittivity \(\varepsilon_i=2.1\) and thickness \(t\). Reflection from silicon, seen at the top of the interlayer, has the factor \(s=b_ie^{-2qt}\), with \(b_i=(\varepsilon_i-\varepsilon_2)/(\varepsilon_i+\varepsilon_2)=-0.702\). Continuity of \(\phi_q\) and \(\varepsilon\phi_q'\) at the top requires

\[
\varepsilon_1\frac{1-R_L}{1+R_L}=\varepsilon_i\frac{1-s}{1+s}
\quad\Longrightarrow\quad
R_L=\frac{a_i+s}{1+a_is},\qquad
a_i=\frac{\varepsilon_1-\varepsilon_i}{\varepsilon_1+\varepsilon_i}=0.311.
\]

The nearest boundary is now 0.5 nm away and repels the carrier, because SiO\(_2\) is less polarisable than the oxide. Expanding \(R_L=a_i+(1-a_i^2)s-a_i(1-a_i^2)s^2+\dots\) and integrating with \(e^{-2qz_L}\), \(z_L=0.5\) nm, gives

\[
\Delta E_g=\frac{1.440}{4}\,(0.311-0.317-0.046-\dots)\ \text{eV}=-0.022\ \text{eV},
\]

where the last value includes all terms. The repulsion from SiO\(_2\) nearly cancels the first attraction from silicon, and about a quarter of the original narrowing is left. This remainder depends strongly on the thickness of the interlayer. With the charge still 1 nm from silicon, a layer of 0.4 nm gives \(-0.042\) eV and one of 0.6 nm gives \(+0.007\) eV. For a real interlayer of about this thickness, the model therefore does not settle even the sign.

With both the interlayer and the gate, at a total thickness of 3 nm, the change is \(-0.080\) eV. Its closeness to \(-0.090\) eV results from two large corrections of opposite sign, and does not show that either is negligible.

**Mobile carriers.** In silicon with static, linear, nondegenerate screening, \(\phi_q''=\kappa^2\phi_q\) with \(\kappa^2=q^2+\lambda^{-2}\), where \(\lambda\) is the Debye length. The potential in silicon is then \(e^{\kappa z}\), and the matching of part (a) gives

\[
R_L=\frac{\varepsilon_1q-\varepsilon_2\kappa}{\varepsilon_1q+\varepsilon_2\kappa}.
\]

As \(q\to0\) this tends to \(-1\), the metallic value. For \(10^{19}\) carriers per cm\(^3\) at 300 K, \(\lambda=1.31\) nm. With a thick oxide and no interlayer the gap change is \(-0.14\) eV. This shows the direction of the effect, but its size is uncertain. A sphere with a radius of one Debye length holds only about 0.1 carrier on average, so a smooth screening cloud is an idealisation. Linear Debye screening requires potential energies in silicon below the thermal energy of 0.026 eV, whereas without mobile carriers the added charge produces \((1+r)\times1.440/(4\times1)=0.18\) eV at the silicon surface. Linear screening itself lowers this only to about 0.12 eV, so its condition is not met there. Outside the linear range the response also differs between an added electron and an added hole. The thermal wave number of the carriers, 0.4 to 0.5 nm\(^{-1}\), is comparable to the wave numbers that matter here, and a quantum linear response reduces the gap change from \(-0.137\) to about \(-0.132\) eV. In addition, the density is high enough for degeneracy to begin to matter, and the carriers are assumed to follow the added charge without delay.

### How far the number applies to a real stack

An electronic permittivity of 4 is roughly that of an HfO\(_2\)-like oxide. It does not describe SiO\(_2\), whose familiar value near 3.9 includes the motion of the ions. With its electronic value of about 2.1, SiO\(_2\) directly on silicon would have a classical narrowing of 0.24 eV at 1 nm. For the high-permittivity oxide, a change from 4 to 5 reduces the narrowing from 0.090 to 0.059 eV. A stack may also contain a thin SiO\(_2\)-like interlayer and a metal gate. For the dimensions used here, these shift the model result to \(-0.022\) eV and \(-0.140\) eV when added separately. The figure of 0.09 eV thus belongs to the ideal single interface. It is about 1.5 percent of a rough oxide gap of 6 eV, but its 0.045 eV share in each offset is larger than the thermal energy of 0.026 eV at 300 K.

The word "electronic" also matters. If the ions had time to follow the carrier and the oxide permittivity were 20, a rough value for such an oxide, then \(r=(20-12)/(20+12)=+1/4\). The image term would become a widening of 0.009 eV. Ionic relaxation around the carrier in the bulk oxide is a separate energy and is not included in that number.

The static treatment assumes that silicon's electrons respond quickly. The relevant wave numbers are near \(1/(2z_0)\), and a free electron has a recoil energy of 0.0095 eV at that wave number. This is small compared with electronic excitation energies of several eV, which supports the static limit for the valence electrons.

Finally, the local gap is the distance between two position-dependent band edges. It is not the spacing of two sharp levels at one point. Confining a particle of free-electron mass to an rms width of 0.3 nm in one direction costs at least \(\hbar^2/(8m_e\sigma^2)=0.106\) eV, more than the shift of either edge. The energies \(\pm W(z)\) should therefore enter an envelope-function equation as potentials, and the levels follow from its solution.

States of silicon also reach into the oxide. For an assumed barrier of 1.5 eV and a tunnelling mass of \(0.2\,m_e\), their density at 1 nm has fallen to 0.4 percent of its interface value. A local density of states there has a weak tail inside the oxide gap, which must be separated from the oxide band edges before a gap is read from it. The main values are collected in the numerical output.

## Computed values

```
oxide, silicon electronic permittivity: 4, 12
e^2/(4 pi eps0): 1.4400 eV nm
image charge / carrier charge: -0.500
distance: 1.0 nm = 10 angstrom
image energy W: -0.0450 eV
conduction edge shift: -0.0450 eV
valence edge shift: +0.0450 eV
gap change, formula: -0.0900 eV
gap change, Poisson grid: -0.0900 eV
W from work integral on grid: -0.0450 eV
image force as a field: 0.450 MV/cm
gap change at 0.5 nm: -0.1800 eV
gap change at 2.0 nm: -0.0450 eV
gap change at 3.0 nm: -0.0300 eV
COHSEX chain, valence shift: +0.0474 eV
  packet-averaged classical value: +0.0487 eV
COHSEX chain, conduction shift: -0.0474 eV
  packet-averaged classical value: -0.0487 eV
Neglected effects, gap change at the same point:
metal gate, oxide 3.0 nm thick: -0.1402 eV
SiO2 interlayer 0.5 nm, permittivity 2.1: -0.0219 eV
interlayer and gate, 3.0 nm in all: -0.0803 eV
silicon carriers 1e+19 cm^-3, 300 K: -0.1366 eV
  Debye length: 1.31 nm
image plane 0.1 nm nearer: -0.1000 eV
image plane 0.1 nm farther: -0.0818 eV
oxide permittivity 5: -0.0593 eV
SiO2 as the oxide, permittivity 2.1: -0.2407 eV
ions follow, oxide permittivity 20: +0.0090 eV
Other scales:
recoil energy at q = 1/(2z), free mass: 0.0095 eV
confinement, rms width 0.3 nm, free mass: 0.106 eV
tunnel barrier 1.5 eV, mass 0.2 m_e
  silicon-state density left at 1 nm: 0.37 percent
thermal energy at 300 K: 0.0259 eV
narrowing / rough oxide gap of 6 eV: 1.5 percent
```
